# The dipole mode of trapped electrons in time-dependent Hartree-Fock: a numerical check

```python
# Result under test: for electrons in a harmonic trap of frequency omega0,
# linearized time-dependent Hartree-Fock (TDHF) has its dipole mode at omega0
# with oscillator strength N, while HF eigenvalue differences generally miss
# omega0 (they can meet it only by accident).
# One dimension, Hartree atomic units, closed shells with N electrons.
# eri[p,q,r,s] = (pq|rs), charge-density order; P = spin-summed density matrix.
# A, B = singlet particle-hole response matrices; X, Y = mode amplitudes.
# J00=(00|00), J01=(00|11), K01=(01|01) in oscillator functions 0 and 1.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
omega0 = 0.5
softening = 1.0
n_basis = 40
grid = np.linspace(-20.0, 20.0, 501)
step = grid[1] - grid[0]
distance = grid[:, None] - grid[None, :]


def oscillator_functions(m):
    xi = np.sqrt(omega0) * grid
    phi = np.zeros((m, grid.size))
    phi[0] = (omega0 / np.pi) ** 0.25 * np.exp(-xi**2 / 2)
    phi[1] = np.sqrt(2.0) * xi * phi[0]
    for n in range(1, m - 1):
        phi[n + 1] = (np.sqrt(2 / (n + 1)) * xi * phi[n]
                      - np.sqrt(n / (n + 1)) * phi[n - 1])
    return phi


def repulsion_integrals(m, interaction):
    phi = oscillator_functions(m)
    pairs = (phi[:, None, :] * phi[None, :, :]).reshape(m * m, -1)
    return (pairs @ interaction @ pairs.T * step**2).reshape(m, m, m, m)


def raising(m):
    return np.diag(np.sqrt(np.arange(1.0, m)), -1)


def position(m):
    return (raising(m) + raising(m).T) / np.sqrt(2 * omega0)


def one_body(m):
    return np.diag(omega0 * (np.arange(m) + 0.5))


def mean_field(eri, P, exchange=1.0):
    hartree = np.tensordot(eri, P, axes=([2, 3], [0, 1]))
    fock = np.tensordot(eri, P, axes=([1, 2], [0, 1]))
    return hartree - 0.5 * exchange * fock


def self_consistent(eri, n_occ, exchange=1.0):
    h = one_body(eri.shape[0])
    C = eigh(h)[1]
    P = 2 * C[:, :n_occ] @ C[:, :n_occ].T
    focks, errors = [], []
    for _ in range(300):
        F = h + mean_field(eri, P, exchange)
        F = (F + F.T) / 2
        error = F @ P - P @ F
        if np.abs(error).max() < 1e-9:
            return eigh(F)
        focks = (focks + [F])[-7:]
        errors = (errors + [error])[-7:]
        k = len(focks)
        overlap = np.array([[np.sum(a * b) for b in errors] for a in errors])
        system = -np.ones((k + 1, k + 1))
        system[:k, :k] = overlap / overlap.max()
        system[k, k] = 0.0
        rhs = np.zeros(k + 1)
        rhs[k] = -1.0
        weights = np.linalg.lstsq(system, rhs, rcond=None)[0][:k]
        C = eigh(sum(w * f for w, f in zip(weights, focks)))[1]
        P = 2 * C[:, :n_occ] @ C[:, :n_occ].T
    raise RuntimeError("self-consistency not reached")


def response_matrices(eps, C, eri, n_occ, exchange=1.0):
    Co, Cv = C[:, :n_occ], C[:, n_occ:]
    ovov = np.einsum("pqrs,pi,qa,rj,sb->iajb", eri, Co, Cv, Co, Cv,
                     optimize=True)
    oovv = np.einsum("pqrs,pi,qj,ra,sb->iajb", eri, Co, Co, Cv, Cv,
                     optimize=True)
    size = n_occ * Cv.shape[1]
    gaps = (eps[None, n_occ:] - eps[:n_occ, None]).ravel()
    A = np.diag(gaps) + (2 * ovov - exchange * oovv).reshape(size, size)
    B = (2 * ovov - exchange * ovov.transpose(0, 3, 2, 1)).reshape(size, size)
    x_pairs = (Co.T @ position(C.shape[0]) @ Cv).ravel()
    return A, B, x_pairs


def dipole_mode(A, B, x_pairs):
    """Frequency and oscillator strength of the strongest dipole mode."""
    d, U = eigh(A - B)
    assert d.min() > 0
    root = (U * np.sqrt(d)) @ U.T
    squares, Z = eigh(root @ (A + B) @ root)
    strengths = 4 * (x_pairs @ root @ Z) ** 2
    best = np.argmax(strengths)
    assert squares[best] > 0
    return np.sqrt(squares[best]), strengths[best]


eri = repulsion_integrals(n_basis, 1 / np.sqrt(distance**2 + softening**2))

# Translation and boost covariance of the self-energy, for a random matrix in
# the lowest four oscillator functions, compared in the lowest 20 by 20 block
rng = np.random.default_rng(3)
trial = np.zeros((n_basis, n_basis))
trial[:4, :4] = rng.normal(size=(4, 4))
sigma = mean_field(eri, trial)
covariance_error = 0.0
for G in (raising(n_basis), raising(n_basis).T):
    left = mean_field(eri, G @ trial - trial @ G)
    right = G @ sigma - sigma @ G
    covariance_error = max(covariance_error,
                           np.abs(left - right)[:20, :20].max())
assert covariance_error < 1e-9

print(f"trap frequency omega0 = {omega0:.4f} hartree"
      f" = {omega0 * HARTREE_EV:.4f} eV")
print(f"softening length = {softening:.2f} bohr; basis functions = {n_basis}")
print(f"covariance error of self-energy = {covariance_error:.1e} hartree")

# Full TDHF for two particle numbers, and the analytic mode vector
saved = {}
for N in (2, 6):
    n_occ = N // 2
    for m in (10, 20, n_basis):
        sub = eri[:m, :m, :m, :m]
        eps, C = self_consistent(sub, n_occ)
        A, B, x_pairs = response_matrices(eps, C, sub, n_occ)
        frequency, strength = dipole_mode(A, B, x_pairs)
        print(f"N={N}, {m} functions: TDHF mode minus omega0 ="
              f" {frequency - omega0:.1e} hartree")
    gap = eps[n_occ] - eps[n_occ - 1]
    up = C.T @ raising(n_basis) @ C
    X = up[n_occ:, :n_occ].T.ravel()
    Y = -up[:n_occ, n_occ:].ravel()
    residual = max(np.abs(A @ X + B @ Y - omega0 * X).max(),
                   np.abs(B @ X + A @ Y + omega0 * Y).max())
    norm = 2 * (X @ X - Y @ Y)
    assert abs(frequency - omega0) < 1e-5
    assert abs(strength - N) < 1e-4
    assert residual < 1e-3
    assert abs(norm - N) < 1e-4
    assert abs(gap - omega0) > 1e-3
    print(f"N={N}: HOMO = {eps[n_occ - 1]:.5f}, LUMO = {eps[n_occ]:.5f} hartree")
    print(f"N={N}: HF gap = {gap:.5f} hartree = {gap * HARTREE_EV:.4f} eV")
    print(f"N={N}: TDHF dipole mode = {frequency:.6f} hartree"
          f" = {frequency * HARTREE_EV:.4f} eV")
    print(f"N={N}: oscillator strength of mode = {strength:.6f}")
    print(f"N={N}: analytic vector: residual = {residual:.1e} hartree,"
          f" norm = {norm:.6f}")
    print(f"N={N}: sum X^2 = {2 * X @ X:.5f}, sum Y^2 = {2 * Y @ Y:.5f}"
          " (both spins)")
    saved[N] = (eps, C, A, B, x_pairs, gap)

# What breaks and what keeps the theorem, two electrons
eps, C, A, B, x_pairs, gap = saved[2]
assert gap > omega0 + 0.01
one_pair = np.sqrt(A[0, 0] ** 2 - B[0, 0] ** 2)
tda, _ = dipole_mode(A, np.zeros_like(B), x_pairs)
A_no_x, B_no_x, _ = response_matrices(eps, C, eri, 1, exchange=0.0)
mixed, _ = dipole_mode(A_no_x, B_no_x, x_pairs)
eps_h, C_h = self_consistent(eri, 1, exchange=0.0)
hartree_mode, _ = dipole_mode(*response_matrices(eps_h, C_h, eri, 1, 0.0))
assert abs(tda - omega0) > 1e-3
assert abs(mixed - omega0) > 1e-2
assert abs(hartree_mode - omega0) < 1e-5
print(f"N=2 lowest pair: A = {A[0, 0]:.5f}, B = {B[0, 0]:.5f} hartree")
print(f"N=2 lowest pair alone: sqrt(A^2-B^2) = {one_pair:.5f} hartree")
print(f"N=2 Tamm-Dancoff dipole mode = {tda:.5f} hartree")
print(f"N=2 HF levels, kernel without exchange = {mixed:.5f} hartree")
print(f"N=2 Hartree levels: gap = {eps_h[1] - eps_h[0]:.5f} hartree")
print(f"N=2 Hartree levels and Hartree kernel = {hartree_mode:.6f} hartree")

# Two-electron Hamiltonian diagonalized in a product basis
m = 24
identity = np.eye(m)
H2 = (np.kron(one_body(m), identity) + np.kron(identity, one_body(m))
      + eri[:m, :m, :m, :m].transpose(0, 2, 1, 3).reshape(m * m, m * m))
total_x = np.kron(position(m), identity) + np.kron(identity, position(m))
levels, states = eigh(H2)
moments = states.T @ total_x @ states[:, 0]
ci_strengths = 2 * (levels - levels[0]) * moments**2
bright = np.argmax(ci_strengths)
ci_mode = levels[bright] - levels[0]
assert abs(ci_mode - omega0) < 1e-4
assert abs(ci_strengths[bright] - 2) < 1e-3
print(f"N=2 two-electron diagonalization ({m} functions per electron):"
      f" {ci_mode:.6f} hartree")

# Weak Gaussian repulsion: first-order HF gap shift per unit strength g
length2 = 1 / omega0
m = 16


def gaussian_integrals(s):
    return repulsion_integrals(m, np.exp(-distance**2 / (2 * s**2)))


def hf_gap(integrals):
    e = self_consistent(integrals, 1)[0]
    return e[1] - e[0]


g_small = 1e-3
for s in (0.5, np.sqrt(length2 / 2), 3.0):
    unit = gaussian_integrals(s)
    J00 = s / np.sqrt(s**2 + length2)
    K01 = J00 * length2 / (2 * (s**2 + length2))
    assert abs(unit[0, 0, 0, 0] - J00) < 1e-9
    assert abs(unit[0, 1, 0, 1] - K01) < 1e-9
    assert abs(unit[0, 0, 1, 1] + unit[0, 1, 0, 1] - J00) < 1e-9
    slope = (hf_gap(g_small * unit) - hf_gap(-g_small * unit)) / (2 * g_small)
    assert abs(slope - (J00 - 3 * K01)) < 1e-4
    print(f"Gaussian s={s:.3f} bohr: J00/g={J00:.5f}, K01/g={K01:.5f},"
          f" gap shift/g: formula {J00 - 3 * K01:.5f}, HF {slope:.5f}")

# Accidental equality of the HF gap with omega0 at finite coupling
g_finite = 0.5
s_cross = brentq(lambda s: hf_gap(g_finite * gaussian_integrals(s)) - omega0,
                 0.5, 3.0, xtol=1e-8)
cross = g_finite * gaussian_integrals(s_cross)
e_cross, C_cross = self_consistent(cross, 1)
mode_cross, _ = dipole_mode(*response_matrices(e_cross, C_cross, cross, 1))
assert abs(mode_cross - omega0) < 1e-4
print(f"Gaussian g={g_finite:.2f} hartree: HF gap equals omega0"
      f" at s = {s_cross:.4f} bohr")
print(f"there: HF gap = {e_cross[1] - e_cross[0]:.6f},"
      f" TDHF mode = {mode_cross:.6f} hartree")
print("all assertions hold")
```

Output:

```
trap frequency omega0 = 0.5000 hartree = 13.6057 eV
softening length = 1.00 bohr; basis functions = 40
covariance error of self-energy = 3.7e-15 hartree
N=2, 10 functions: TDHF mode minus omega0 = -3.3e-08 hartree
N=2, 20 functions: TDHF mode minus omega0 = 8.6e-12 hartree
N=2, 40 functions: TDHF mode minus omega0 = 1.3e-11 hartree
N=2: HOMO = 0.92918, LUMO = 1.72166 hartree
N=2: HF gap = 0.79248 hartree = 21.5644 eV
N=2: TDHF dipole mode = 0.500000 hartree = 13.6057 eV
N=2: oscillator strength of mode = 2.000000
N=2: analytic vector: residual = 9.0e-09 hartree, norm = 2.000000
N=2: sum X^2 = 2.03601, sum Y^2 = 0.03601 (both spins)
N=6, 10 functions: TDHF mode minus omega0 = -1.5e-05 hartree
N=6, 20 functions: TDHF mode minus omega0 = -4.9e-10 hartree
N=6, 40 functions: TDHF mode minus omega0 = -1.3e-12 hartree
N=6: HOMO = 3.40142, LUMO = 4.15046 hartree
N=6: HF gap = 0.74904 hartree = 20.3825 eV
N=6: TDHF dipole mode = 0.500000 hartree = 13.6057 eV
N=6: oscillator strength of mode = 6.000000
N=6: analytic vector: residual = 2.2e-06 hartree, norm = 6.000000
N=6: sum X^2 = 6.04914, sum Y^2 = 0.04914 (both spins)
N=2 lowest pair: A = 0.51877, B = 0.13077 hartree
N=2 lowest pair alone: sqrt(A^2-B^2) = 0.50202 hartree
N=2 Tamm-Dancoff dipole mode = 0.51869 hartree
N=2 HF levels, kernel without exchange = 1.00635 hartree
N=2 Hartree levels: gap = 0.29516 hartree
N=2 Hartree levels and Hartree kernel = 0.500000 hartree
N=2 two-electron diagonalization (24 functions per electron): 0.500000 hartree
Gaussian s=0.500 bohr: J00/g=0.33333, K01/g=0.14815, gap shift/g: formula -0.11111, HF -0.11111
Gaussian s=1.000 bohr: J00/g=0.57735, K01/g=0.19245, gap shift/g: formula 0.00000, HF 0.00000
Gaussian s=3.000 bohr: J00/g=0.90453, K01/g=0.08223, gap shift/g: formula 0.65784, HF 0.65784
Gaussian g=0.50 hartree: HF gap equals omega0 at s = 1.0514 bohr
there: HF gap = 0.500000, TDHF mode = 0.500000 hartree
all assertions hold
```
